# Trap loss against trap capacitance: one level and a uniform continuum

## The exercise

A metal–oxide–semiconductor capacitor on n-type silicon is biased in depletion. A small alternating voltage moves the surface potential by $\delta\psi$, and interface traps exchange electrons with the conduction band. After the oxide and depletion capacitances have been removed from the measured admittance, what remains is the trap admittance per area, $Y=G+j\omega C$, with time factor $e^{j\omega t}$. Call $C$ the trap capacitance and $L=G/\omega$ the trap loss. Both are capacitances per area, so they can share one plot, with $L$ upward, $C$ to the right and frequency as the running parameter.

The width of the resulting arc is the distance between its intercepts at zero and infinite frequency. Its height is the largest loss.

1. Find the arc for traps that all have one energy, and its height-to-width ratio.
2. Find the arc for traps spread uniformly in energy, with an energy-independent capture coefficient.
3. Find the second ratio and explain why it differs from the first.
4. Put numbers to both arcs for 300 K, donor density $10^{16}$ cm⁻³, band bending 0.20 V, capture cross-section $10^{-15}$ cm², thermal velocity $10^7$ cm/s and trap density $10^{11}$ cm⁻² eV⁻¹. Give the single level the energy of the Fermi level and the same arc width.

Assume non-degenerate electrons, a signal small compared with $kT/q$, one surface potential under the whole gate, and no exchange with the valence band.

## Hints

**Hint 1.** Write the rate equation for the occupation $f$ of a level. Detailed balance fixes the emission rate, which does not follow the signal.

**Hint 2.** Work with $C^*=Y/(j\omega)=C-jL$. To find the curve for one level, eliminate the frequency.

**Hint 3.** For the continuum, use the equilibrium occupation as integration variable in place of energy.

**Hint 4.** The continuum loss can be written as a running average of a simple function. Ask when a running average stops rising.

## Full solution

### One level

Let $c$ be the capture coefficient, $n_s$ the electron density at the surface and $e$ the emission rate. Capture needs an empty trap and emission a full one:

$$\frac{df}{dt}=c\,n_s(1-f)-e f .$$

In equilibrium the two terms cancel, so with $f=f_0$,

$$e=c\,n_s\frac{1-f_0}{f_0}.$$

The emission rate belongs to the level and stays constant while $n_s$ oscillates. Keeping first-order terms,

$$j\omega\,\delta f=c(1-f_0)\,\delta n_s-(c\,n_s+e)\,\delta f .$$

Two substitutions follow. The detailed-balance relation gives $c\,n_s+e=c\,n_s/f_0$. Non-degenerate electrons in equilibrium with the bulk obey $n_s\propto e^{q\psi/kT}$, so $\delta n_s=n_s\,q\,\delta\psi/kT$. Hence

$$\delta f=\frac{c\,n_s(1-f_0)}{j\omega+c\,n_s/f_0}\,\frac{q\,\delta\psi}{kT}.$$

Multiply numerator and denominator by $f_0\tau$, where $\tau=1/(c\,n_s)$:

$$\delta f=\frac{f_0(1-f_0)}{1+j\omega f_0\tau}\,\frac{q\,\delta\psi}{kT}.$$

For $N_T$ traps per area the trap charge changes by $-qN_T\delta f$. The opposite charge, $+qN_T\delta f$, is supplied through the gate side, so the charging current is $j\omega qN_T\delta f$ and the admittance is this current divided by $\delta\psi$. Dividing by $j\omega$,

$$C^*=\frac{C_T}{1+ju},\qquad C_T=\frac{q^2N_T}{kT}f_0(1-f_0),\qquad u=\omega f_0\tau .$$

Multiplying above and below by $1-ju$ separates the parts:

$$C=\frac{C_T}{1+u^2},\qquad L=\frac{C_T\,u}{1+u^2}.$$

To eliminate $u$, measure $C$ from the middle of its range:

$$C-\frac{C_T}{2}=\frac{C_T}{2}\,\frac{1-u^2}{1+u^2}.$$

Since $(1-u^2)^2+4u^2=(1+u^2)^2$,

$$\left(C-\frac{C_T}{2}\right)^2+L^2=\left(\frac{C_T}{2}\right)^2 .$$

The arc is a semicircle of diameter $C_T$, run from right to left as frequency rises. Its top is at $u=1$, and its ratio is $1/2$. The position of the level changes the diameter and the time constant $f_0\tau$, but not the ratio.

### A uniform continuum

Let $D$ be the number of traps per area and energy. Traps at different energies act in parallel, so their $C^*$ add:

$$C^*=\frac{q^2D}{kT}\int_{-\infty}^{\infty}\frac{f_0(1-f_0)}{1+j\omega f_0\tau}\,dE .$$

The infinite limits stand for a band gap much wider than $kT$ on both sides of the Fermi level. The time $\tau$ contains $c$ and $n_s$ but no trap energy, so it is common to all levels. The occupation is $f_0=1/(1+e^{(E-E_F)/kT})$, with any trap degeneracy factor absorbed in $E$. Its derivative is $df_0/dE=-f_0(1-f_0)/kT$. The factor $f_0(1-f_0)$ therefore cancels. As $E$ rises $f_0$ falls from 1 to 0, and the minus sign reverses these limits:

$$\frac{C^*}{q^2D}=\int_0^1\frac{df_0}{1+jxf_0}=\frac{\ln(1+jx)}{jx},\qquad x=\omega\tau .$$

With $\ln(1+jx)=\tfrac12\ln(1+x^2)+j\arctan x$ and $1/j=-j$,

$$\frac{C}{q^2D}=\frac{\arctan x}{x},\qquad \frac{L}{q^2D}=\frac{\ln(1+x^2)}{2x}.$$

These results were compared with a numerical solution of the rate equation without linearization, at signal amplitude $0.001\,kT/q$ and $\omega\tau=0.3$, 2 and 20. The sum over levels agreed with the logarithmic law to within $10^{-6}$ of the arc width.

### The second ratio

As $x\to0$ the capacitance tends to $q^2D$; as $x\to\infty$ it tends to zero. The loss vanishes at both ends, so the width is $W=q^2D$.

For the height, write the normalized loss as

$$\frac{L}{W}=\frac1x\int_0^x\frac{y}{1+y^2}\,dy .$$

This is the average of $y/(1+y^2)$ from 0 to $x$. A running average is stationary when the newest value equals the average:

$$\frac{\ln(1+x^2)}{2x}=\frac{x}{1+x^2}
\quad\Longrightarrow\quad
\ln(1+x^2)=\frac{2x^2}{1+x^2}.$$

Put $v=1+x^2$, so that the condition is $h(v)=2-2/v-\ln v=0$. The derivative $h'(v)=(2-v)/v^2$ shows that $h$ rises from zero at $v=1$ until $v=2$, and then falls without limit. There is one root beyond $v=1$. The slope of $L$ has the sign of $h$, so this root is the maximum.

To solve it, set $s=2/v$. Then $2-s=\ln 2-\ln s$, or

$$s\,e^{-s}=2e^{-2}.$$

The root $s=2$ is the zero-frequency point $v=1$. The other is $s=-W_0(-2e^{-2})=0.40638$, where $W_0$ is the principal branch of the Lambert function. It can also be reached by repeating $s\leftarrow2e^{-2}e^{s}$ from $s=0$. Then

$$x=\sqrt{\frac{2}{s}-1}=1.980,\qquad
\frac{L_{\max}}{W}=\frac{x}{1+x^2}=\frac{1.980}{4.922}=0.402 .$$

The ratio has dropped from 0.500 to 0.402. It contains neither $D$ nor temperature nor capture coefficient.

### Why the arc is lower

The integral over $f_0$ is an average of the numbers $1/(1+jxf_0)$. Each lies on the semicircle of unit diameter, but at a different place, because each level has its own time constant $f_0\tau$. At a given frequency only the level with $f_0=1/x$ can be at the top. The others have loss below $1/2$, so the average is below $1/2$ too. More generally, the average of different points on a circle lies inside the circle, so the whole continuum arc lies inside the semicircle of equal width, apart from the shared end points.

### The plot

Both arcs are drawn in characters in the numerical output. The points below are divided by the common width; the single level has $f_0=1/2$, hence $u=x/2$.

| $\omega\tau$ | $C$, level | $L$, level | $C$, continuum | $L$, continuum |
|---:|---:|---:|---:|---:|
| 0.5 | 0.941 | 0.235 | 0.927 | 0.223 |
| 1 | 0.800 | 0.400 | 0.785 | 0.347 |
| 1.98 | 0.505 | 0.500 | 0.557 | 0.402 |
| 5 | 0.138 | 0.345 | 0.275 | 0.326 |
| 20 | 0.010 | 0.099 | 0.076 | 0.150 |
| 100 | 0.000 | 0.020 | 0.016 | 0.046 |

The continuum arc is skewed: its top lies at $C/W=0.557$, to the right of the centre. The two ends show how the skew arises.

At low frequency, $\arctan x/x\simeq1-x^2/3$ and $L/W\simeq x/2$. Eliminating $x$,

$$1-\frac{C}{W}\simeq\frac43\left(\frac{L}{W}\right)^2 .$$

For the semicircle the factor is 1 instead of $4/3$. Both curves leave the axis vertically and are close together here.

At high frequency $C/W\simeq\pi/(2x)$ and $L/W\simeq\ln x/x$, so

$$\frac{L}{C}\simeq\frac{2}{\pi}\ln x .$$

The slope seen from the origin grows without limit, but slowly. At $x=100$ it is about 3, while the single level has $L/C=u=50$. Levels far above the Fermi level, with small $f_0$ and short time constants, still follow the signal and hold up the capacitance.

### Numbers for the capacitor

The surface electron density is

$$n_s=10^{16}\,e^{-0.20/0.025852}=4.37\times10^{12}\ \text{cm}^{-3}.$$

The capture coefficient is cross-section times velocity, which gives

$$\tau=\frac{1}{10^{-15}\times10^{7}\times4.37\times10^{12}}\ \text{s}=22.9\ \mu\text{s}.$$

If $D$ is counted per eV, one factor $q$ converts the energy unit, and $q^2D$ becomes $qD$ in farads per area:

$$W=1.602\times10^{-19}\times10^{11}\ \text{F/cm}^2=16.0\ \text{nF/cm}^2 .$$

The continuum loss peaks at $0.4024\times16.02=6.45$ nF/cm², at frequency $1.980/(2\pi\tau)=13.8$ kHz.

For a level at the Fermi energy $f_0(1-f_0)=1/4$. Equal width requires $q^2N_T/(4kT)=q^2D$, so $N_T=4kTD=1.03\times10^{10}$ cm⁻². Its loss peaks at 8.01 nF/cm², where $\omega\tau=2$, or 13.9 kHz. For this level the peak frequencies differ by about 1 %, so they do not distinguish the two cases. The heights do, provided the width is known and the surface potential is uniform, as assumed here. A level away from the Fermi energy would peak at another frequency.

The choice of model matters when $W$ is inferred from the peak alone. A continuum needs $W=2.485\,L_{\max}$, a single level $W=2L_{\max}$. Reading the continuum peak as a semicircle would give 12.9 instead of 16.0 nF/cm², about 20 % too small.

### How far a real capacitor departs from this

The parameters are rough values for a Si/SiO₂ capacitor with a 10 nm oxide. The trap density is plausible for an imperfectly passivated interface; a well-annealed one can have about ten times less. With the sizes assumed below, the uniform surface potential is the assumption most damaging to the ratio. The ranking depends on those sizes: a potential spread of 20 mV gives 0.35, while traps spread over 0.5 nm of oxide give 0.24. Random oxide charge makes it vary from place to place. For an assumed Gaussian spread of 40 mV rms, with the same signal $\delta\psi$ in every patch, the continuum ratio falls to 0.27. Each patch keeps the same low-frequency capacitance $q^2D$, so the width is unchanged, but the patches reach their peaks at different frequencies.

Other departures, each applied alone to the continuum, are these:

- **Trap depth.** If traps are spread evenly over 0.3 nm of oxide, tunnelling lengthens $\tau$ by up to $e^{11.4\times0.3}\approx31$. The ratio becomes 0.32. The decay rate assumes a 3.1 eV barrier and an effective mass of 0.4 electron masses.
- **Non-uniform density.** If $D$ changes by a factor $e$ per 0.1 eV, the ratio is 0.36 when $D$ rises with energy and 0.44 when it falls. A falling density favours levels with $f_0$ near 1, whose time constants are nearly equal.
- **Signal size.** A surface-potential amplitude of 10 mV gives 0.397.
- **Frequency window.** Using the chord between 100 Hz and 1 MHz as the width gives 0.407, because the slow high-frequency tail is cut off.
- **Series resistance.** An uncorrected 0.05 Ω cm² raises the terminal loss by 0.4 % at the peak, but by 272 % at 1 MHz, relative to the loss without resistance. The left end of the arc therefore needs this correction first.

The remaining assumptions are safe at this bias. The surface hole density is $5\times10^{-6}$ of the electron density, and electrons occupy about $2\times10^{-7}$ of the effective band density of states. The depletion charge produces an oxide field of 0.07 MV/cm, far below breakdown at roughly 10 MV/cm. At 400 K, with the band bending and cross-section held fixed and the velocity scaled as $\sqrt T$, the peak moves to 110 kHz. The ideal ratio stays the same, but the surface hole density is then a few per cent of the electron density, so exchange with the valence band is no longer safely negligible and can shift the measured ratio.

## Variation 1: the oxide has not been removed

*Do the two ratios survive if the arcs are plotted from the capacitance measured at the gate?*

The traps are in parallel with the depletion capacitance $C_D$, and both are in series with the oxide capacitance $C_{ox}$. With $S=C_{ox}+C_D$,

$$C_m^*=\frac{C_{ox}(C_D+C^*)}{S+C^*}=C_{ox}-\frac{C_{ox}^2}{S+C^*}.$$

For one level insert $C^*=C_T/(1+ju)$ and define $w=Su/(S+C_T)$. Then

$$\frac{1}{S+C^*}=\frac{1+ju}{(S+C_T)(1+jw)}
=\frac1S-\frac{C_T}{S(S+C_T)}\,\frac{1}{1+jw}.$$

The last form has the correct limits, $1/(S+C_T)$ at $w=0$ and $1/S$ at $w=\infty$, which fix its two constants. Therefore

$$C_m^*=C_{ox}-\frac{C_{ox}^2}{S}+\frac{C_{ox}^2C_T}{S(S+C_T)}\,\frac{1}{1+jw}.$$

This is a constant plus a single relaxation: a shifted, smaller semicircle, still with ratio $1/2$.

For the continuum, expand to first order in $C^*/S$. Apart from a constant and a common factor, the measured quantity is $C^*-C^{*2}/S$. Since $C^{*2}=C^2-L^2-2jCL$, the loss becomes $L(1-2C/S)$, while the width becomes $W(1-W/S)$. At the peak,

$$\text{ratio}\simeq0.4024\left[1+\frac{W}{S}\left(1-\frac{2C}{W}\right)\right].$$

The shift of the peak frequency enters only at second order, because $L$ is stationary there. In the example $S=345.3+69.0=414.3$ nF/cm² and $W/S=0.0387$. With $C/W=0.557$ the bracket is 0.9956 and the ratio 0.4006, equal to the full numerical value to four digits. The change comes from the skew: a top at $C/W=1/2$ would give none at this order. For $D=10^{13}$ cm⁻² eV⁻¹, where $W$ exceeds $S$ and the expansion fails, the full calculation gives 0.365.

## Variation 2: one level under an uneven surface potential

*Does a ratio of 0.40 prove that the traps form a continuum?*

Take a single level, but let the surface potential vary from patch to patch over a range much wider than $kT/q$, with constant probability $P$ per unit of $\eta=q\psi/kT$. Assume also that every patch sees the same signal $\delta\psi$; in a real capacitor the signal varies between patches, because the depletion capacitance depends on $\psi$. The emission rate $e$ is the same in all patches, while $n_s\propto e^{\eta}$. From $f_0=c\,n_s/(c\,n_s+e)$,

$$\frac{df_0}{d\eta}=f_0(1-f_0),\qquad f_0\tau=\frac{1}{c\,n_s+e}=\frac{1-f_0}{e}.$$

Averaging the single-level result over the patches, with $g=1-f_0$, gives

$$C^*=\frac{q^2N_TP}{kT}\int_0^1\frac{dg}{1+j(\omega/e)g}.$$

This is the continuum integral with $x=\omega/e$, so the ratio is again 0.402. The answer is no.

For a finite spread the result depends on where it is centred. For a Gaussian of 40 mV rms centred where the level meets the Fermi energy, the single-level ratio is 0.444. Centred toward lower electron density it approaches 1/2. Centred toward higher electron density it drops below the continuum value: 0.394 at an offset of 60 mV and 0.32 at 150 mV.

Bias can separate the two limiting cases. For the continuum the peak is at $\omega=1.98\,c\,n_s$, which moves with the surface electron density. For the single level under a wide, flat spread it is at $\omega=1.98\,e$, which stays fixed as long as the spread extends many $kT/q$ beyond the level on both sides. For the 40 mV Gaussian the single-level peak does move, from $1.55\,e$ to $3.16\,e$ as the mean potential goes from 40 mV below to 40 mV above the centred position. The continuum peak moves by a factor $e^{80/25.85}\approx22$ over the same range.

## Computed results

```
temperature 300 K, kT/q = 25.85 mV
donors 1.0e+16 cm^-3, band bending 0.20 V
trap density D = 1.0e+11 cm^-2 eV^-1
oxide 10 nm, C_ox = 345.3 nF/cm2
relative permittivity: oxide 3.9, silicon 11.7
cross-section 1e-15 cm2, velocity 1e+07 cm/s
surface electron density = 4.367e+12 cm^-3
E_F above midgap = 0.157 eV (n_i = 1e+10 cm^-3)
tau = 22.90 us
depletion width 150.1 nm, C_D = 69.03 nF/cm2
continuum arc width = 16.022 nF/cm2
single level of equal width: N_T = 1.034e+10 cm^-2
continuum peak: s = 0.40638, omega*tau = 1.9803
height/width: single 0.5 test value 0.50000, continuum 0.40237
C/width at continuum peak = 0.5571
width/height of continuum = 2.4853
peak frequency: single 13.90, continuum 13.76 kHz
peak loss: single 8.011, continuum 6.447 nF/cm2
loss/width (up) vs C/width (0 to 1): o single, * continuum, # both
0.50 |              ooooooooooooo              
0.45 |         oooooo           oooooo         
0.40 |       ooo     *************** ooo       
0.35 |     ooo   *****             ****#oo     
0.30 |   ooo  ****                     **#oo   
0.25 |  oo  ***                          **#o  
0.20 | oo ***                              *#o 
0.15 | o***                                 *# 
0.10 |o#*                                    ##
0.05 |#*                                      #
0.00 |#                                       #
omega*tau   f/kHz   C_one  loss_one  C_cont  loss_cont (per width)
   0.200     1.39  0.9901   0.0990   0.9870    0.0981
   0.500     3.47  0.9412   0.2353   0.9273    0.2231
   1.000     6.95  0.8000   0.4000   0.7854    0.3466
   1.980    13.76  0.5050   0.5000   0.5571    0.4024
   5.000    34.75  0.1379   0.3448   0.2747    0.3258
  20.000   138.99  0.0099   0.0990   0.0760    0.1498
 100.000   694.97  0.0004   0.0200   0.0156    0.0461
ratio, oxide not removed, single: 0.5000
ratio, oxide not removed, continuum: 0.4006
same with D = 1e+13 cm^-2 eV^-1: 0.3653
ratio, chord 100 Hz-1 MHz: single 0.5001, continuum 0.4068
ratio, 40 mV rms potential spread, continuum: 0.2730
ratio, same spread, single level: 0.4438
ratio, D rising e-fold per 0.1 eV: 0.3582
ratio, D falling e-fold per 0.1 eV: 0.4358
tunnel decay 11.41 /nm (barrier 3.1 eV, mass 0.4)
ratio, traps spread over 0.3 nm depth: 0.3186
ratio, 10 mV surface signal amplitude: 0.3971
loss error from 0.05 ohm cm2: peak 0.41 %, 1 MHz 272 %
hole/electron density at surface = 5.2e-06
surface electrons/band density of states = 1.6e-07
width fraction beyond conduction edge = 1.7e-07
oxide field from depletion charge = 0.070 MV/cm
continuum peak at 400 K, same bending = 109.9 kHz
```
